# Heavy and Light Holes along [001] in the Six-Band Model: a numerical check

```python
"""Six-band valence Hamiltonian along [001]: result under test.

Hole energies are positive, zero at the valence top. With
t = hbar^2 k^2 / (2 m0), x = 2 g2 t / so, S = sqrt(1 - 2x + 9x^2):
  heavy hole        E = (g1 - 2 g2) t                 (parabolic)
  light hole, split E = (g1 + g2) t + so/2 -/+ so S/2
For g2 > 0 the light-hole inverse mass goes from g1 + 2 g2 to g1 - 2 g2.
g1, g2, g3: Luttinger parameters; so: spin-orbit splitting in eV;
k in 1/nm. Velocity mass: m0/mv = dE/dt. Curvature mass: m0/mc is
d2E/dk2 divided by hbar^2/m0.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

KIN = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
PAULI = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
ORBITAL = np.zeros((3, 3, 3), complex)       # L_i in the basis px, py, pz
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    ORBITAL[a, b, c] = -1j
    ORBITAL[a, c, b] = 1j
Z_AXIS = np.array([0.0, 0.0, 1.0])


def spin_orbit(so):
    coupling = sum(np.kron(ORBITAL[i], PAULI[i]) for i in range(3))
    return so / 3 * (np.eye(6) - coupling)


def hole_matrix(kvec, par):
    g1, g2, g3, so = par
    kvec = np.asarray(kvec, float)
    band = 6 * g3 * np.outer(kvec, kvec)
    for i in range(3):
        band[i, i] = ((g1 + 4 * g2) * kvec[i]**2
                      + (g1 - 2 * g2) * (kvec @ kvec - kvec[i]**2))
    return np.kron(KIN * band, np.eye(2)) + spin_orbit(so)


def levels(k, par, direction=Z_AXIS):
    """Three Kramers pairs in rising order of hole energy."""
    return np.linalg.eigvalsh(hole_matrix(k * direction, par))[::2]


def k_of_x(x, par):
    return np.sqrt(x * par[3] / (2 * KIN * par[1]))


def inverse_masses(energy, k, step):
    """Velocity and curvature inverse masses by central differences."""
    low, mid, high = energy(k - step), energy(k), energy(k + step)
    velocity = (high - low) / (2 * step) / (2 * KIN * k)
    curvature = (high - 2 * mid + low) / step**2 / (2 * KIN)
    return velocity, curvature


def branch_masses(x, par, branch):
    step = 1e-3 * k_of_x(1.0, par)
    return inverse_masses(lambda q: levels(q, par)[branch],
                          k_of_x(x, par), step)


def xy_weight(x, par):
    vectors = np.linalg.eigh(hole_matrix(k_of_x(x, par) * Z_AXIS, par))[1]
    return np.sum(abs(vectors[:4, 2:4])**2) / 2


# Rough typical values in the regime of silicon, and a contrasting set.
example = (4.3, 0.34, 1.45, 0.044)
contrast = (7.0, 2.1, 2.9, 0.34)
g1, g2, g3, so = example

# Convention: for very large splitting, compare with the J = 3/2 matrix.
m = np.array([1.5, 0.5, -0.5, -1.5])
raising = np.diag(np.sqrt(3.75 - m[1:] * (m[1:] + 1)), 1)
J = [(raising + raising.T) / 2, (raising - raising.T) / 2j, np.diag(m)]
kgen = np.array([0.31, -0.47, 0.64])
luttinger = (g1 + 2.5 * g2) * (kgen @ kgen) * np.eye(4, dtype=complex)
for i in range(3):
    luttinger -= 2 * g2 * kgen[i]**2 * J[i] @ J[i]
    for j in range(i):
        luttinger -= (2 * g3 * kgen[i] * kgen[j]
                      * (J[i] @ J[j] + J[j] @ J[i]))
six = np.linalg.eigvalsh(hole_matrix(kgen, (g1, g2, g3, 1e5)))[:4]
assert np.allclose(six, KIN * np.linalg.eigvalsh(luttinger), atol=1e-6)

# Energies, masses and orbital weights for both parameter sets.
for par in (example, contrast):
    p1, p2, _, split = par
    for x in (0.02, 1 / 9, 2 / 9, 1 / 3, 1.0, 4.0):
        t = KIN * k_of_x(x, par)**2
        S = np.sqrt(1 - 2 * x + 9 * x * x)
        centre = (p1 + p2) * t + split / 2
        expected = [(p1 - 2 * p2) * t, centre - split * S / 2,
                    centre + split * S / 2]
        assert np.allclose(levels(k_of_x(x, par), par), expected, atol=1e-11)
        mv, mc = branch_masses(x, par, 1)
        mv_formula = p1 + p2 - p2 * (9 * x - 1) / S
        assert abs(mv - mv_formula) < 3e-4
        assert abs(mc - (mv_formula - 16 * p2 * x / S**3)) < 3e-4
        w = xy_weight(x, par)
        assert abs(w - (0.5 + (9 * x - 1) / (6 * S))) < 1e-9
        assert abs(mv - w * (p1 - 2*p2) - (1 - w) * (p1 + 4*p2)) < 3e-4
        assert np.allclose(branch_masses(x, par, 0), p1 - 2 * p2, atol=1e-5)
    scan = [branch_masses(x, par, 1)[0] for x in np.linspace(0.01, 5, 120)]
    assert np.all(np.diff(scan) < 0)
    half = brentq(lambda x: branch_masses(x, par, 1)[0] - p1, 0.05, 1)
    assert abs(half - 2 / 9) < 1e-3
    dip = minimize_scalar(lambda x: branch_masses(x, par, 1)[1],
                          bounds=(0.1, 1.0), method="bounded")
    assert abs(dip.x - 1 / 3) < 2e-3
    assert abs(dip.fun - (p1 - (3 * np.sqrt(3) - 1) * p2)) < 3e-4
    if par is example:
        dip_example, half_example = dip, half
    else:
        dip_contrast = dip
assert dip_example.fun > 0 > dip_contrast.fun

# Leading large-k terms; tolerances cover the next order in 1/x.
xbig = 10.0
mv_big, mc_big = branch_masses(xbig, example, 1)
limit = g1 - 2 * g2
assert abs((mv_big - limit) / (4 * g2 / (27 * xbig**2)) - 1) < 0.04
assert abs((mc_big - limit) / (-4 * g2 / (9 * xbig**2)) - 1) < 0.06
ebig = levels(k_of_x(xbig, example), example)
assert abs((ebig[1] - ebig[0]) / so - 2/3 + 2 / (27 * xbig)) < 2e-4

# Negative g2: the lowest branch is then the light hole, other limits.
negative = (4.3, -0.3, 1.45, 0.044)
for k, target in ((0.02, 4.3 - 0.6), (8.0, 4.3 - 1.2)):
    mv = inverse_masses(lambda q: levels(q, negative)[0], k, 1e-3)[0]
    assert abs(mv - target) < 5e-3

# Hard-wall film: differential operator on a grid against k = pi / width.
k1 = k_of_x(1.0, example)
width = np.pi / k1
points = 100
dz = width / (points + 1)
second = (2 * np.eye(points) - np.eye(points, k=1)
          - np.eye(points, k=-1)) / dz**2
kinetic = hole_matrix(Z_AXIS, (g1, g2, g3, 0.0))
film = np.linalg.eigvalsh(np.kron(kinetic, second)
                          + np.kron(spin_orbit(so), np.eye(points)))[:4:2]
e1 = levels(k1, example)
assert np.allclose(film, e1[:2], rtol=2e-4)

# Remote bands kept explicitly: one remote level per valence orbital.
remote_gap = 3.4                                         # eV, rough


def remote_levels(k):
    t = KIN * k * k
    curvature = np.repeat([g1 - 2*g2, g1 - 2*g2, g1 + 4*g2], 2)
    link = np.diag(np.sqrt(remote_gap * (1 + curvature) * t))
    matrix = np.block([[spin_orbit(so) - t * np.eye(6), link],
                       [link, -(remote_gap + t) * np.eye(6)]])
    return np.linalg.eigvalsh(matrix)[6::2]


step = 1e-3 * k1
for branch, target in ((0, g1 - 2 * g2), (1, g1 + 2 * g2)):
    mv = inverse_masses(lambda q: remote_levels(q)[branch],
                        0.02 * k1, step)[0]
    assert abs(mv - target) < 5e-3
remote_e = remote_levels(k1)
remote_hh = inverse_masses(lambda q: remote_levels(q)[0], k1, step)[0]
remote_lh = inverse_masses(lambda q: remote_levels(q)[1], k1, step)[0]
t1 = KIN * k1**2
two_level = -t1 - remote_gap / 2 + np.sqrt(
    remote_gap**2 / 4 + remote_gap * (1 + limit) * t1)
assert abs(remote_e[0] - two_level) < 1e-10

# Other directions.
d110 = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
d111 = np.ones(3) / np.sqrt(3)


def top_mass(direction, k):
    return inverse_masses(lambda q: levels(q, example, direction)[0],
                          k, step)[0]


m110 = [top_mass(d110, 0.02 * k1), top_mass(d110, k1)]
m111 = [top_mass(d111, 0.02 * k1), top_mass(d111, k1)]
assert np.allclose(m111, g1 - 2 * g3, atol=1e-4)
assert abs(m110[0] - m110[1]) > 0.1
angle = np.deg2rad(5.0)
tilted = levels(k1, example, np.array([np.sin(angle), 0, np.cos(angle)]))

# Where the light-hole energy equals the splitting.
x_so = brentq(lambda x: levels(k_of_x(x, example), example)[1] - so, 1e-3, 5)
mv_so = branch_masses(x_so, example, 1)[0]
progress = (g1 + 2 * g2 - mv_so) / (4 * g2)
thermal = const.k * 300.0 / const.e
e_half = levels(k_of_x(half_example, example), example)[1]
lattice = 0.54                                           # nm, rough

print(f"g1, g2, g3 = {g1}, {g2}, {g3}; splitting = {so*1e3:.1f} meV")
print(f"hbar^2/(2 m0) = {KIN:.6f} eV nm^2")
print(f"heavy-hole inverse mass m0/m = {limit:.3f}; m = {1/limit:.4f} m0")
print(f"light-hole m0/m at k=0: {g1+2*g2:.3f}; m = {1/(g1+2*g2):.4f} m0")
print(f"light-hole m0/m at large k: {limit:.3f}")
print("Table: k in 1/nm; film width W=pi/k in nm; energies in meV;")
print("mv, mc: light-hole m0/m (velocity, curvature); w: px,py weight")
print("     x      k      W    E_HH    E_LH    E_SO     mv     mc      w")
for x in (0.01, 1 / 9, 2 / 9, 1 / 3, 1.0, 3.0):
    k = k_of_x(x, example)
    e = levels(k, example) * 1e3
    mv, mc = branch_masses(x, example, 1)
    print(f"{x:6.3f} {k:6.3f} {np.pi/k:6.2f} {e[0]:7.2f} {e[1]:7.2f} "
          f"{e[2]:7.2f} {mv:6.3f} {mc:6.3f} {xy_weight(x, example):6.3f}")
print(f"half-way point of velocity mass: x = {half_example:.4f}")
print(f"curvature minimum: x = {dip_example.x:.4f}, m0/mc = "
      f"{dip_example.fun:.4f}")
print(f"contrast set g1={contrast[0]}, g2={contrast[1]}, splitting "
      f"{contrast[3]} eV: minimum m0/mc = {dip_contrast.fun:.4f}")
print(f"at E_LH = splitting: x = {x_so:.4f}, m0/mv = {mv_so:.4f}")
print(f"fraction of the crossover done there = {progress:.3f}")
print(f"LH-HH distance at x=1: {(e1[1]-e1[0])*1e3:.2f} meV")
print(f"LH-HH distance at x=10: {(ebig[1]-ebig[0])*1e3:.2f} meV")
print(f"its limit, 2/3 of the splitting: {2*so/3*1e3:.2f} meV")
print(f"film grid at W={width:.3f} nm: HH {film[0]*1e3:.2f}, "
      f"LH {film[1]*1e3:.2f} meV")
print("Neglected effects, at x=1 unless stated:")
print(f"remote gap (rough) = {remote_gap} eV")
print(f"with remote bands: E_HH = {remote_e[0]*1e3:.2f} meV, "
      f"E_LH = {remote_e[1]*1e3:.2f} meV")
print(f"with remote bands: m0/mv HH = {remote_hh:.3f}, LH = {remote_lh:.3f}")
print(f"[110] lowest branch m0/mv: small k {m110[0]:.3f}, "
      f"same k {m110[1]:.3f}")
print(f"[111] lowest branch m0/mv: small k {m111[0]:.3f}, "
      f"same k {m111[1]:.3f}")
print(f"5 degree tilt to [100]: HH shift {(tilted[0]-e1[0])*1e3:.2f} meV, "
      f"LH shift {(tilted[1]-e1[1])*1e3:.2f} meV")
print(f"kT at 300 K = {thermal*1e3:.2f} meV")
print(f"E_LH at half-way point = {e_half*1e3:.2f} meV, "
      f"exp(-E/kT) = {np.exp(-e_half/thermal):.3f}")
print(f"exp(-E_LH/kT) at x=1 = {np.exp(-e1[1]/thermal):.2e}")
print(f"k / (2 pi / a), a = {lattice} nm (rough): "
      f"{k1*lattice/(2*np.pi):.3f}")
print("all tests passed")
```

Output:

```
g1, g2, g3 = 4.3, 0.34, 1.45; splitting = 44.0 meV
hbar^2/(2 m0) = 0.038100 eV nm^2
heavy-hole inverse mass m0/m = 3.620; m = 0.2762 m0
light-hole m0/m at k=0: 4.980; m = 0.2008 m0
light-hole m0/m at large k: 3.620
Table: k in 1/nm; film width W=pi/k in nm; energies in meV;
mv, mc: light-hole m0/m (velocity, curvature); w: px,py weight
     x      k      W    E_HH    E_LH    E_SO     mv     mc      w
 0.010  0.130  24.11    2.34    3.21   46.79  4.952  4.896  0.347
 0.111  0.434   7.23   26.03   34.62   76.10  4.640  3.919  0.500
 0.222  0.614   5.11   52.05   66.72  110.72  4.300  3.091  0.667
 0.333  0.752   4.18   78.08   96.68  147.48  4.051  2.873  0.789
 1.000  1.303   2.41  234.24  260.01  384.46  3.678  3.438  0.971
 3.000  2.257   1.39  702.71  730.91 1114.50  3.626  3.601  0.997
half-way point of velocity mass: x = 0.2222
curvature minimum: x = 0.3333, m0/mc = 2.8733
contrast set g1=7.0, g2=2.1, splitting 0.34 eV: minimum m0/mc = -1.8119
at E_LH = splitting: x = 0.1427, m0/mv = 4.5380
fraction of the crossover done there = 0.325
LH-HH distance at x=1: 25.77 meV
LH-HH distance at x=10: 29.00 meV
its limit, 2/3 of the splitting: 29.33 meV
film grid at W=2.411 nm: HH 234.22, LH 259.99 meV
Neglected effects, at x=1 unless stated:
remote gap (rough) = 3.4 eV
with remote bands: E_HH = 211.76 meV, E_LH = 235.43 meV
with remote bands: m0/mv HH = 2.974, LH = 3.007
[110] lowest branch m0/mv: small k 1.761, same k 0.310
[111] lowest branch m0/mv: small k 1.400, same k 1.400
5 degree tilt to [100]: HH shift -9.70 meV, LH shift -5.08 meV
kT at 300 K = 25.85 meV
E_LH at half-way point = 66.72 meV, exp(-E/kT) = 0.076
exp(-E_LH/kT) at x=1 = 4.29e-05
k / (2 pi / a), a = 0.54 nm (rough): 0.112
all tests passed
```
